# Counting close packings of spheres by canonical stacking words: verification in Python

```python
"""Result under test: layered close packings of equal spheres with primitive
period N = 2..8 number 1, 1, 1, 1, 2, 3, 6.
A packing is a cyclic word over A, B, C (lateral layer positions), neighbours
unequal. Words are equivalent under rotation, reversal and relabelling.
h layer: both neighbouring layers equal; c layer: they differ.
Geometry uses the sphere diameter as unit of length. The example is SiC."""
from functools import lru_cache
from itertools import groupby, permutations, product
from math import gcd, sqrt
import numpy as np

LETTERS = "ABC"


def smallest_period(word):
    return (word + word).find(word, 1)


def words_from_ab(n):
    """Primitive closed words of n layers that begin with AB."""
    words = ["AB"]
    for _ in range(n - 2):
        words = [w + c for w in words for c in LETTERS if c != w[-1]]
    return [w for w in words if w[-1] != "A" and smallest_period(w) == n]


def candidates(word, reversal=True):
    """One relabelled word for each start and reading direction."""
    result = []
    for text in ([word, word[::-1]] if reversal else [word]):
        for j in range(len(text)):
            turned = text[j:] + text[:j]
            third = (set(LETTERS) - set(turned[:2])).pop()
            table = str.maketrans(turned[0] + turned[1] + third, LETTERS)
            result.append(turned.translate(table))
    return result


def canonical(word, reversal=True):
    return min(candidates(word, reversal))


def classes(n, reversal=True):
    return sorted({canonical(w, reversal) for w in words_from_ab(n)})


def all_closed_words(n):
    return ["".join(w) for w in product(LETTERS, repeat=n)
            if all(w[i] != w[i - 1] for i in range(n))]


# ---------- counting by fixed words ----------
def fixed_by_rotation(n, j, unmoved_labels):
    g = gcd(j, n)
    m, sign = n // g, (-1) ** g
    if unmoved_labels == 3:
        return 2 ** g + 2 * sign
    if unmoved_labels == 1:
        return 2 ** g if m % 2 == 0 else 0
    return 2 ** g - sign if m % 3 == 0 else 0


def fixed_by_reflections(n):
    if n % 2 == 0:
        return 3 * n * 2 ** (n // 2)
    half = (n - 1) // 2
    return n * (2 ** (half + 1) - 2 * (-1) ** half)


def orbit_count(n, reversal=True):
    total = sum(fixed_by_rotation(n, j, 3) + 3 * fixed_by_rotation(n, j, 1)
                + 2 * fixed_by_rotation(n, j, 0) for j in range(n))
    order = 6 * n
    if reversal:
        total += fixed_by_reflections(n)
        order *= 2
    assert total % order == 0
    return total // order


def primitive_count(n, reversal=True):
    return orbit_count(n, reversal) - sum(
        primitive_count(d, reversal) for d in range(1, n) if n % d == 0)


# ---------- spheres in space, no word symmetries used ----------
SCALE = np.array([0.5, 1 / sqrt(12), sqrt(2 / 3)])
RADIUS = 3.7
grid_i, grid_j = [a.ravel() for a in np.meshgrid(np.arange(-8, 9),
                                                np.arange(-7, 8))]


class Cluster:
    """Spheres within RADIUS of one sphere in the given layer."""

    def __init__(self, word, layer):
        blocks = []
        here = LETTERS.index(word[layer])
        for k in range(-4, 5):
            there = LETTERS.index(word[(layer + k) % len(word)])
            shift = 2 * ((there - here) % 3)
            blocks.append(np.column_stack((2 * grid_i + grid_j,
                                           3 * grid_j + shift,
                                           np.full(grid_i.size, k))))
        points = np.vstack(blocks)
        square = points ** 2 @ np.array([3, 1, 8])
        keep = square <= 12 * RADIUS ** 2
        points, square = points[keep], square[keep]
        self.cart = points * SCALE
        self.squares = np.sort(square)
        self.keys = np.sort(points @ np.array([10000, 100, 1]))
        near = points[square == 12]
        assert len(near) == 12 and self.squares[1] == 12
        near_cart = near * SCALE
        dots = near_cart @ near_cart.T
        self.antipodal_pairs = int(np.sum(np.abs(dots + 1) < 1e-9)) // 2
        touch = np.abs(dots - 0.5) < 1e-9
        self.triples = np.array([near_cart[[a, b, c]]
                                 for a, b, c in permutations(range(12), 3)
                                 if touch[a, b] and touch[b, c] and touch[a, c]])
        # the four second-species atoms bonded to the central atom (polar case)
        up = np.array([0, 0, 0.75])
        self.bonds = np.vstack((up, near[near[:, 2] == -1] + up)) * SCALE


@lru_cache(maxsize=None)
def cluster(word, layer):
    return Cluster(word, layer)


def congruent(p, q, mode):
    if not np.array_equal(p.squares, q.squares):
        return False
    maps = np.linalg.inv(p.triples[0]) @ q.triples
    moved = (p.cart @ maps) / SCALE
    whole = np.rint(moved)
    good = np.abs(moved - whole).max(axis=(1, 2)) < 1e-6
    keys = np.sort(whole @ np.array([10000.0, 100.0, 1.0]), axis=1)
    good &= (keys == q.keys).all(axis=1)
    if mode == "proper":
        good &= np.linalg.det(maps) > 0
    if mode == "polar":
        bonds = p.bonds @ maps
        gap = np.linalg.norm(bonds[:, :, None, :] - q.bonds, axis=-1)
        good &= (gap.min(axis=2) < 1e-6).all(axis=1)
    return bool(good.any())


def geometric_partition(n, mode):
    """Representative word for each word, found from coordinates only."""
    representatives, assignment = [], {}
    for word in words_from_ab(n):
        for rep in representatives:
            if any(congruent(cluster(word, 0), cluster(rep, k), mode)
                   for k in range(n)):
                assignment[word] = rep
                break
        else:
            representatives.append(word)
            assignment[word] = word
    return representatives, assignment


# ---------- descriptions of a word ----------
def steps_of(word):
    n = len(word)
    return [1 if (LETTERS.index(word[(i + 1) % n])
                  - LETTERS.index(word[i])) % 3 == 1 else -1 for i in range(n)]


def step_runs(steps):
    starts = [i for i in range(len(steps)) if steps[i] != steps[i - 1]]
    if not starts:
        return "unbroken"
    turned = steps[starts[0]:] + steps[:starts[0]]
    return ",".join(str(len(list(run))) for _, run in groupby(turned))


def is_h(word, i):
    return word[i - 1] == word[(i + 1) % len(word)]


def h_fraction(word):
    return sum(is_h(word, i) for i in range(len(word))) / len(word)


# ---------- tests: words, fixed words, canonical form ----------
no_relabelling = []
for n in range(2, 9):
    words = all_closed_words(n)
    assert len(words) == 2 ** n + 2 * (-1) ** n
    closing = sum(sum(s) % 3 == 0 for s in product((1, -1), repeat=n))
    assert 3 * closing == len(words)
    reflected = 0
    for perm in permutations(LETTERS):
        rename = dict(zip(LETTERS, perm))
        unmoved = sum(rename[c] == c for c in LETTERS)
        for j in range(n):
            count = sum(all(w[(i + j) % n] == rename[w[i]] for i in range(n))
                        for w in words)
            assert count == fixed_by_rotation(n, j, unmoved)
            reflected += sum(all(w[(j - i) % n] == rename[w[i]]
                                 for i in range(n)) for w in words)
    assert reflected == fixed_by_reflections(n)
    tables = [str.maketrans(LETTERS, "".join(p)) for p in permutations(LETTERS)]
    for w in words_from_ab(n):
        images = [(t[j:] + t[:j]).translate(table) for t in (w, w[::-1])
                  for j in range(n) for table in tables]
        assert canonical(w) == min(images)
    no_relabelling.append(len({min(t[j:] + t[:j] for t in (w, w[::-1])
                                   for j in range(n))
                               for w in words if smallest_period(w) == n}))

packings = {n: classes(n) for n in range(2, 13)}
directed = {n: classes(n, False) for n in range(2, 13)}
for n in packings:
    assert len(packings[n]) == primitive_count(n)
    assert len(directed[n]) == primitive_count(n, False)
assert [len(packings[n]) for n in range(2, 9)] == [1, 1, 1, 1, 2, 3, 6]
assert all(len(packings[n]) == len(directed[n]) for n in range(2, 9))
assert len(packings[9]) < len(directed[9])

# ---------- tests: congruence in space ----------
geometry = {"any": [], "proper": [], "polar": []}
for mode in geometry:
    for n in range(2, 10):
        reps, assignment = geometric_partition(n, mode)
        with_reversal = mode != "polar"
        assert len(reps) == len(classes(n, with_reversal))
        for word, rep in assignment.items():
            assert canonical(word, with_reversal) == canonical(rep, with_reversal)
        geometry[mode].append(len(reps))
pairs_seen = {True: set(), False: set()}
for n in range(2, 9):
    for word in packings[n]:
        for i in range(n):
            pairs_seen[is_h(word, i)].add(cluster(word, i).antipodal_pairs)
assert pairs_seen == {True: {3}, False: {6}}

# ---------- SiC example, rough typical lengths ----------
height_nm, lateral_nm = 0.252, 0.308
raw_reading = "CABACB"
six_h = "ABCACB"
assert canonical(raw_reading) == canonical(six_h)
other_six = [w for w in packings[6] if w != canonical(six_h)][0]

print("N | closed words | packings | classes without reversal")
for n in packings:
    print(f"{n:2d} | {2**n + 2*(-1)**n:5d} | {len(packings[n]):3d} |"
          f" {len(directed[n]):3d}")
print("classes without relabelling, N=2..8:", no_relabelling)
print("congruence classes from coordinates, N=2..9:", geometry["any"])
print("same, proper maps only:", geometry["proper"])
print("same, polar bilayers:", geometry["polar"])
print("antipodal neighbour pairs, h layer:", *pairs_seen[True],
      " c layer:", *pairs_seen[False])
print(f"SiC rough inputs: bilayer height {height_nm} nm, lateral {lateral_nm} nm")
print("word | step runs | h fraction | period (nm)")
for n in range(2, 9):
    for word in packings[n]:
        print(f"{word} | {step_runs(steps_of(word))} | {h_fraction(word):.3f} |"
              f" {n * height_nm:.3f}")
listing = candidates(raw_reading)
print("raw reading:", raw_reading, " step runs:", step_runs(steps_of(raw_reading)))
print("candidates read upward:", *listing[:6])
print("candidates read downward:", *listing[6:])
print("canonical word:", canonical(raw_reading), " other N=6 packing:", other_six)

print("N=9 words distinct from their reversals in a polar crystal:")
mirror_pairs = sorted({tuple(sorted((w, canonical(w[::-1], False))))
                       for w in directed[9] if canonical(w[::-1], False) != w})
assert len(mirror_pairs) == len(directed[9]) - len(packings[9])
for first, second in mirror_pairs:
    print(f"  {first} / {second}")

ideal = sqrt(2 / 3)
deviation = height_nm / lateral_nm / ideal - 1
bound = max(abs((height_nm + a) / (lateral_nm + b) / ideal - 1)
            for a in (-0.0005, 0.0005) for b in (-0.0005, 0.0005))
print(f"height/lateral ratio: ideal {ideal:.4f}, SiC {height_nm/lateral_nm:.4f}")
print(f"deviation {100*deviation:.2f} %, rounding allows up to {100*bound:.2f} %")
expansion_per_K, rise_K = 4e-6, 150.0
print(f"thermal expansion, rough {expansion_per_K:.0e} /K over {rise_K:.0f} K:"
      f" {100*expansion_per_K*rise_K:.3f} %")

faulted_steps = steps_of("ABCB") * 2
faulted_steps[2] *= -1
labels = [0]
for s in (faulted_steps * 3)[:-1]:
    labels.append((labels[-1] + s) % 3)
faulted = "".join(LETTERS[k] for k in labels)
repeat = smallest_period(faulted)
assert steps_of(faulted) == faulted_steps * 3 and repeat == 24
print(f"4H, one step in eight reversed: runs {step_runs(faulted_steps)},"
      f" step sum {sum(faulted_steps)}")
print(f"faulted repeat: {repeat} bilayers = {repeat*height_nm:.3f} nm,"
      f" h fraction {h_fraction(faulted):.3f}")
print("done: every assertion held")
```

Printed output:

```
N | closed words | packings | classes without reversal
 2 |     6 |   1 |   1
 3 |     6 |   1 |   1
 4 |    18 |   1 |   1
 5 |    30 |   1 |   1
 6 |    66 |   2 |   2
 7 |   126 |   3 |   3
 8 |   258 |   6 |   6
 9 |   510 |   7 |  10
10 |  1026 |  16 |  18
11 |  2046 |  21 |  31
12 |  4098 |  43 |  59
classes without relabelling, N=2..8: [3, 1, 3, 3, 9, 9, 24]
congruence classes from coordinates, N=2..9: [1, 1, 1, 1, 2, 3, 6, 7]
same, proper maps only: [1, 1, 1, 1, 2, 3, 6, 7]
same, polar bilayers: [1, 1, 1, 1, 2, 3, 6, 10]
antipodal neighbour pairs, h layer: 3  c layer: 6
SiC rough inputs: bilayer height 0.252 nm, lateral 0.308 nm
word | step runs | h fraction | period (nm)
AB | 1,1 | 1.000 | 0.504
ABC | unbroken | 0.000 | 0.756
ABAC | 2,2 | 0.500 | 1.008
ABABC | 1,4 | 0.400 | 1.260
ABABAC | 1,1,2,2 | 0.667 | 1.512
ABACBC | 3,3 | 0.333 | 1.512
ABABABC | 1,1,1,4 | 0.571 | 1.764
ABABCAC | 1,3,1,2 | 0.571 | 1.764
ABACABC | 2,5 | 0.286 | 1.764
ABABABAC | 1,1,1,1,2,2 | 0.750 | 2.016
ABABACAC | 1,1,2,1,1,2 | 0.750 | 2.016
ABABACBC | 1,1,3,3 | 0.500 | 2.016
ABABCABC | 1,7 | 0.250 | 2.016
ABABCBAC | 1,2,3,2 | 0.500 | 2.016
ABACBABC | 4,4 | 0.250 | 2.016
raw reading: CABACB  step runs: 3,3
candidates read upward: ABCBAC ABACBC ABCACB ABCBAC ABACBC ABCACB
candidates read downward: ABCACB ABCBAC ABACBC ABCACB ABCBAC ABACBC
canonical word: ABACBC  other N=6 packing: ABABAC
N=9 words distinct from their reversals in a polar crystal:
  ABABABCAC / ABABABCBC
  ABABACABC / ABABACBAC
  ABABCABAC / ABABCBABC
height/lateral ratio: ideal 0.8165, SiC 0.8182
deviation 0.21 %, rounding allows up to 0.57 %
thermal expansion, rough 4e-06 /K over 150 K: 0.060 %
4H, one step in eight reversed: runs 3,1,2,2, step sum 2
faulted repeat: 24 bilayers = 6.048 nm, h fraction 0.500
done: every assertion held
```
